# Subthreshold off-current of a transistor heated from 300 to 360 K

## Problem

An n-channel MOS transistor has a threshold voltage of 0.35 V at 300 K. The threshold changes by $-1$ mV/K, and the subthreshold ideality factor is $n=1.3$. By what factor does the off-current grow when the transistor warms from 300 K to 360 K, if changes of the current prefactor are ignored?

The off-current $I_{\rm off}$ is the drain current with the gate at the source potential, $V_G=0$, and with a drain bias $V_{DS}$ much larger than $kT/q$. Here $q>0$ is the elementary charge and $k$ is Boltzmann's constant. Write $T_1=300$ K, $T_2=360$ K, $\Delta T=T_2-T_1=60$ K and

$$V_{th}(T)=V_0-a\,(T-T_1),\qquad V_0=0.35\ \text{V},\quad a=1\ \text{mV/K}.$$

The coefficient $a$ is positive; the minus sign carries the fall of the threshold. The ideality $n$ is taken to be the same at both temperatures and at all gate voltages between zero and threshold.

## The current law

Below threshold the channel holds few electrons, and the current flows by diffusion from source to drain. Let $Q_s$ and $Q_d$ be the magnitudes of the electron charge per unit area at the two ends of the channel. For mobility $\mu$, width $W$ and length $L$, the Einstein relation gives a diffusion coefficient $\mu kT/q$, so that

$$I=\mu\frac{W}{L}\frac{kT}{q}\,(Q_s-Q_d),\qquad Q_d=Q_s\,e^{-qV_{DS}/kT}.$$

For $V_{DS}\gg kT/q$ the drain term drops out. The source charge follows the surface potential $\psi$ through a Boltzmann factor, $Q_s\propto e^{q\psi/kT}$, apart from a slowly varying factor that is neglected here.

The gate controls $\psi$ through a capacitive divider. The oxide capacitance $C_{ox}$ is in series with the depletion capacitance $C_d$, and the small electron charge can be left out of the balance. A change $dV_G$ therefore obeys

$$C_{ox}\,(dV_G-d\psi)=C_d\,d\psi
\quad\Rightarrow\quad
\frac{d\psi}{dV_G}=\frac{C_{ox}}{C_{ox}+C_d}=\frac1n,\qquad n=1+\frac{C_d}{C_{ox}}.$$

Combining the two results,

$$\frac{d\ln I}{dV_G}=\frac{q}{kT}\frac{d\psi}{dV_G}=\frac{q}{nkT}.$$

Integration from $V_G=V_{th}$, where the current is $I_0$, down to $V_G=0$ gives

$$I_{\rm off}(T)=I_0\,e^{-x(T)},\qquad x(T)=\frac{qV_{th}(T)}{nkT}.$$

"Ignoring prefactor changes" means that $I_0$ has the same value at both temperatures. This holds by definition if the threshold is the gate voltage at which the drain current reaches a fixed value, provided that this value lies within the exponential region.

## First estimate by scaling

The exponent $x$ is proportional to $V_{th}$ and inversely proportional to $T$. For small changes its relative change is therefore

$$\frac{\delta x}{x}\approx\frac{\delta V_{th}}{V_{th}}-\frac{\delta T}{T}.$$

At 300 K, $nkT_1/q=1.3\times25.852\ \text{mV}=33.608$ mV, so

$$x_1=\frac{350}{33.608}=10.414.$$

The threshold falls by 60 mV out of 350 mV, a relative change of $-0.171$. The temperature rises by 60 K out of 300 K, a relative change of $+0.200$. Both lower the exponent:

$$\delta x\approx10.414\times(-0.171-0.200)\approx-3.87 .$$

The current ratio is $e^{-\delta x}$, so the estimate is $e^{3.87}\approx48$.

The relative changes are not very small, and any error in $\delta x$ is exponentiated. The estimate needs to be checked against the full expression.

## Exact solution within the model

At 360 K the threshold is $0.350-0.060=0.290$ V, and $nkT_2/q=1.3\times31.022\ \text{mV}=40.329$ mV. Hence

$$x_2=\frac{290}{40.329}=7.191,\qquad x_1-x_2=3.2235,$$

$$\frac{I_{\rm off}(T_2)}{I_{\rm off}(T_1)}=e^{x_1-x_2}=e^{3.2235}=25.1 .$$

**The off-current becomes about 25 times as large.** The added current is about 24 times the initial current.

In decades, the swing $S=(nkT/q)\ln10$ widens from 77.4 to 92.9 mV per decade. The off-state thus lies $350/77.4=4.52$ decades below $I_0$ at 300 K, but $290/92.9=3.12$ decades below it at 360 K. The loss is 1.40 decades.

### Why the result is an Arrhenius law

Insert the linear threshold into the exponent:

$$x(T)=\frac{q}{nk}\,\frac{V_0+aT_1-aT}{T}
=\frac{q\,(V_0+aT_1)}{nkT}-\frac{qa}{nk}.$$

The last term does not depend on temperature and cancels in a ratio of currents. What remains is

$$\frac{I_{\rm off}(T_2)}{I_{\rm off}(T_1)}
=\exp\!\left[\frac{E_a}{k}\left(\frac1{T_1}-\frac1{T_2}\right)\right],
\qquad E_a=\frac{q\,(V_0+aT_1)}{n}.$$

The activation energy contains $V_0+aT_1=0.650$ V, which is the threshold extrapolated linearly to 0 K, and not the 0.35 V present at 300 K. Here $E_a=0.650/1.3=0.500$ eV and $E_a/k=5802$ K. With $1/T_1-1/T_2=5.556\times10^{-4}$ K$^{-1}$ the exponent is again 3.2235. The 0 K value is a property of the straight line; it is not a prediction for a transistor near 0 K.

### How much comes from each cause

If the transistor is first heated with its threshold held at 0.35 V, the current grows by

$$\exp\!\left[\frac{qV_0}{nk}\left(\frac1{T_1}-\frac1{T_2}\right)\right]=5.67 .$$

Lowering the threshold by 60 mV at 360 K then gives a further factor $e^{60/40.329}=4.43$. In the opposite order, the threshold shift at 300 K gives $e^{60/33.608}=5.96$, and heating at a threshold of 0.29 V gives 4.21. Both products equal 25.1. The separate shares depend on the order because a given shift in millivolts counts for more when $kT$ is smaller. The first factor, 5.67, is also the answer in the limiting case $a=0$.

## Comparison of the two

The scaling estimate of 48 is 1.9 times the exact model result. The reason can be traced exactly. Differentiating the Arrhenius form gives the local rate

$$\frac{d\ln I_{\rm off}}{dT}=\frac{E_a}{kT^2},$$

which is 0.0645 K$^{-1}$ at 300 K and 0.0448 K$^{-1}$ at 360 K. The first-order estimate holds the 300 K rate over the whole interval, so its exponent is $E_a\Delta T/(kT_1^2)$. The exact exponent follows from

$$\frac1{T_1}-\frac1{T_2}=\frac{\Delta T}{T_1T_2}
\quad\Rightarrow\quad
\ln\frac{I_{\rm off}(T_2)}{I_{\rm off}(T_1)}=\frac{E_a\Delta T}{kT_1T_2}
=\frac{T_1}{T_2}\left[\frac{E_a\Delta T}{kT_1^2}\right].$$

The estimated exponent is too large by the factor $T_2/T_1=1.2$: indeed $3.87/1.2\approx3.22$. An error of 20% in the exponent, relative to the exact value, becomes a factor of 1.9 in the current. For $\Delta T\ll T_1$ the two exponents agree to leading order, but the currents agree closely only if the difference between the exponents is also much less than one.

## Conditions and a silicon case

The law requires the transistor to be in the exponential region at $V_G=0$. If the threshold is defined by a fixed current within that region, a positive $V_{th}$ is enough on the threshold side. If it instead marks the onset of strong inversion, the exponential form is starting to fail at the threshold itself, and a $V_{th}$ of several times $nkT/q$ keeps the off-state well clear of that region. At 360 K it is still 7.2 times that voltage.

For comparison, consider a calculated long-channel silicon transistor with an n$^+$ polysilicon gate, doping of $3\times10^{17}$ cm$^{-3}$ and a 5.0 nm oxide. Its material parameters are rough typical values. The surface potential was found from the charge balance, and the electron charge was integrated along the channel at $V_{DS}=1$ V. The oxide thickness and a threshold-adjusting implant were chosen to give 0.35 V and $n=1.3$ at 300 K, with the threshold defined at 10 nA for $W/L=1$. The temperature coefficient was left free and came out as $-1.13$ mV/K.

The computed off-current of this device rises from 0.31 to 10.7 pA, a factor of 34. Most of the difference from 25 comes from the larger coefficient: an extra 0.133 mV/K over 60 K adds $0.133\times60/40.329=0.198$ to the exponent, which raises 25.1 to 30.6. The ideality, measured at half the threshold voltage, also rises from 1.300 to 1.324. With that value at 360 K the exponential law gives 34.7, against 34.3 from the device calculation. At 330 K the computed $\ln[I_{\rm off}(T)/I_{\rm off}(T_1)]$ is 1.913. An Arrhenius curve through the end points gives 1.929, while a straight line in $T$ gives 1.768.

The following changes to the exercise are made one at a time, with all other data held fixed:

- **Prefactor.** If threshold means a surface potential of twice the Fermi potential, the current at threshold scales nearly as $\mu C_d(kT/q)^2$. In the silicon device it grows by 1.16, and the answer becomes 29. The coefficient of $-1$ mV/K must then refer to this threshold.
- **Ideality.** Using 1.324 instead of 1.3 at 360 K gives 29.
- **Barrier lowering by the drain.** Short channels break the long-channel assumption. If 0.35 V was measured at low drain bias and the operating bias lowers the threshold by 50 mV at both temperatures, the ratio falls to 20. Both off-currents rise, but the colder one rises by the larger factor.

Other leakage paths would add current that does not follow this law. For the silicon device, with an assumed junction area of 0.15 µm² and a carrier lifetime of 1 µs, the estimated junction generation stays below $10^{-4}$ of the off-current at both temperatures. Estimated band-to-band and oxide tunnelling are smaller still at 300 K. These estimates do not carry over to much thinner oxides or heavier doping, where tunnelling rises steeply.

The device calculation treats the electrons classically. The estimated lowest subband energy of 75 meV shows that confinement would shift its threshold noticeably. A constant shift is already contained in a quoted threshold. A shift that varies with temperature would also change $a$, and one that varies with gate voltage would change $n$. Neither effect is included in the device calculation.

Taken separately, these changes move the answer between about 20 and 29. This is not a range for transistors in general. With the other data unchanged, a threshold coefficient of $-0.5$ mV/K would give a factor of 12. A temperature-independent leakage equal to the subthreshold current at 300 K would reduce the growth of the total off-current to a factor of 13. The remaining printed values are in the numerical output below.

## Values computed for the example and the checks

```
temperatures: 300 and 360 K
threshold at 300 K: 0.350 V; at 360 K: 0.290 V
temperature coefficient: -1.0 mV/K; ideality: 1.30
kT/q: 25.852 and 31.022 mV
n kT/q: 33.608 and 40.329 mV
swing: 77.38 and 92.86 mV/decade
exponents Vth/(n kT/q): 10.4143 and 7.1908
ln of current ratio: 3.2235; decades: 1.400
OFF-CURRENT RATIO 360 K / 300 K: 25.12
added current / initial current: 24.12
threshold extrapolated to 0 K: 0.650 V
activation energy: 0.5000 eV; Ea/k: 5802.3 K
1/T1 - 1/T2: 5.5556e-04 1/K
heat first: factor 5.673, then shift: 4.427
shift first: factor 5.961, then heat: 4.213
d ln I/dT at 300 and 360 K: 0.0645 and 0.0448 1/K
ratio if the 300 K rate is extended over 60 K: 47.9
-- silicon device model, W/L = 1 --
doping: 3.00e+17 cm^-3; oxide: 5.03 nm
implant shift: 79.4 mV; dose: 3.40e+11 cm^-2
drain bias: 1.0 V; criterion current: 10 nA
mobility at 300 K: 300 cm2/Vs, as T^-1.5
device threshold: 0.3500 and 0.2820 V
device temperature coefficient: -1.133 mV/K
device ideality at 300 and 360 K: 1.300 and 1.324
device off-current: 3.12e-13 and 1.07e-11 A
device ratio, computed: 34.32
law with device shift, fixed n: 30.59
law with device shift, own n at 360 K: 34.73
ln I(330 K)/I(300 K): device 1.913, Arrhenius 1.929, linear 1.768
-- neglected effects --
prefactor ratio, surface-potential threshold: 1.156
exercise ratio with that prefactor: 29.0
exercise ratio with device n at 360 K: 28.6
exercise ratio with 50 mV barrier lowering: 19.6
junction area: 0.15 um2; lifetime: 1 us
junction generation / off-current, 300 and 360 K: 3.6e-05 and 6.7e-05
peak junction field: 0.43 MV/cm
band-to-band tunnelling / off-current, 300 K: 1.5e-08
oxide tunnelling / off-current, 300 K: 4.4e-14
degeneracy measure Na/Nc at 300 K: 0.011
lowest subband energy at threshold: 75 meV
```
